**Stress retardation of oxidation on a silicon post**

The program tests why the stress exponent $u=PV_k/kT$ at a curved silicon surface falls on heating; $P$ is the interface pressure and $V_k$ the activation volume of the reaction. At fixed geometry, and with activation volumes that do not vary with temperature, $u$ depends on temperature only through $\eta G/kT$, where $\eta$ is the low-stress oxide viscosity and $G$ the growth rate. The program asserts the Newtonian pressure formula against an integrated, nearly incompressible viscous layer, for a post and for a hole. It also asserts the shear-thinning pressure against a power balance, the diffusion resistance against an integrated concentration profile, and the feedback against the Lambert function in the reaction-limited case. A further assertion confirms that $u$ stops changing with temperature at the predicted threshold viscosity energy, 1.56 eV at 1300 K for the example. For shear-thinning oxide with radii of 200 and 300 nm, the ratio $R$ of the growth rate to its stress-free value rises from 0.70 at 1250 K to 0.94 at 1400 K. With the viscosity frozen at its 1250 K value, heating raises $u$, which shows that the softening of the oxide is what lowers the stress. The output also sizes some neglected effects. With the assumed diffusion activation volume of 0.075 nm³, the largest of these is faster diffusion in stretched oxide, which could turn the slight slowing at 1400 K into a speed-up; a much smaller volume would not.

## Numerical check

```python
"""
Result under test: on a silicon post of interface radius a and outer oxide radius b,
the stress exponent u = P*V_k/(kT) depends on temperature only through visc*G/(kT),
provided that the geometry, V_k and V_c do not change with temperature.
It falls on heating when E_visc + kT exceeds the effective activation energy of growth.
P: normal pressure at the interface; G: oxide growth rate; visc: low-stress viscosity;
V_k: activation volume of the reaction; V_c: activation volume of viscous flow;
lin, par: linear and parabolic rate constants; R = G/G0: rate ratio to no stress effect.
Lengths are in nm, growth rates in nm/h, stresses in Pa inside the functions.
"""
import numpy as np
from scipy.constants import k as KB, e as QE
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

SI_SHARE = 0.44          # silicon volume consumed per oxide volume
V_K = 0.0125             # nm^3
V_C = 0.2                # nm^3
V_D = 0.075              # nm^3, diffusion, used only to size a neglected effect
T_REF = 1300.0           # K
VISC_REF, E_VISC = 5e12, 5.0     # Pa s, eV
LIN_REF, E_LIN = 1000.0, 2.0     # nm/h, eV
PAR_REF, E_PAR = 3e5, 0.8        # nm^2/h, eV
SHEAR_MODULUS = 30e9     # Pa
SURFACE_TENSION = 0.3    # N/m
FACE_RATIO = 1.7         # rough ratio of reaction rates on different faces
A, B = 200.0, 300.0      # nm
START_RADIUS, FLAT_FILM = 250.0, 100.0   # nm
TEMPS = [1250.0, 1300.0, 1350.0, 1400.0]
NODES, WEIGHTS = np.polynomial.legendre.leggauss(16)


def material(T, e_visc=E_VISC):
    x = QE / KB * (1 / T - 1 / T_REF)
    return (VISC_REF * np.exp(e_visc * x), LIN_REF * np.exp(-E_LIN * x),
            PAR_REF * np.exp(-E_PAR * x))


def shear_stress(rate, visc, T, a, r, v_c):
    newtonian = 2 * visc * (1 - SI_SHARE) * rate * a / r**2 / 3600
    if v_c == 0:
        return newtonian
    critical = 2 * KB * T / (v_c * 1e-27)
    return critical * np.arcsinh(newtonian / critical)


def interface_pressure(rate, visc, T, a, b, v_c):
    half = 0.5 * np.log(b / a)
    r = a * np.exp(half * (NODES + 1))
    return half * np.sum(WEIGHTS * 2 * shear_stress(rate, visc, T, a, r, v_c))


def solve_growth(T, visc, lin, par, a=A, b=B, v_c=V_C):
    """Return exponent u, growth rate G, stress-free rate G0, pressure P."""
    m = 2 * a * np.log(b / a) / par

    def rate(u):
        return 1 / (np.exp(u) / lin + m)

    def mismatch(u):
        p = interface_pressure(rate(u), visc, T, a, b, v_c)
        return p * V_K * 1e-27 / (KB * T) - u

    u = brentq(mismatch, 0, 60, xtol=1e-14, rtol=1e-13)
    return u, rate(u), rate(0.0), u * KB * T / (V_K * 1e-27)


def grow_post(T, visc, lin, par, duration, steps=40):
    """Integrate both radii of an initially bare post."""
    def slope(y):
        g = solve_growth(T, visc, lin, par, y[0], y[1])[1]
        return np.array([-SI_SHARE * g, (1 - SI_SHARE) * g * y[0] / y[1]])
    y = np.array([START_RADIUS, START_RADIUS])
    h = duration / steps
    for _ in range(steps):
        k1 = slope(y)
        k2 = slope(y + h * k1 / 2)
        k3 = slope(y + h * k2 / 2)
        k4 = slope(y + h * k3)
        y = y + h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return y


# Newtonian pressure: integrate a nearly incompressible viscous layer from its
# free surface to the interface, for a post and for a hole.
def layer_equations(r, y, bulk=1e6):
    v, s = y
    dv = (s - bulk * v / r) / (bulk + 2)
    return [dv, 2 * (v / r - dv) / r]


for free, v_free in [(1.5, 1.0), (0.6, -1.0)]:
    sol = solve_ivp(layer_equations, (free, 1.0), [v_free, 0.0],
                    rtol=1e-10, atol=1e-12)
    v_in, s_in = sol.y[:, -1]
    formula = 2 * abs(v_in) * abs(1 - 1 / free**2)
    assert s_in < 0
    assert abs(-s_in / formula - 1) < 1e-4   # finite bulk viscosity

vis, lin, par = material(T_REF)
g_test = 500.0
closed = 2 * (1 - SI_SHARE) * vis * g_test / 3600 / A * (1 - A**2 / B**2)
assert abs(interface_pressure(g_test, vis, T_REF, A, B, 0) / closed - 1) < 1e-9

# Shear thinning: mechanical power supplied equals power dissipated, with the
# shear stress found directly from the stress-dependent viscosity.
critical_ref = 2 * KB * T_REF / (V_C * 1e-27)
flow_c = (1 - SI_SHARE) * g_test * A / 3600


def dissipation(r):
    strain_rate = flow_c / r**2
    top = 2 * vis * strain_rate

    def flow_law(t):
        return t - top * (t / critical_ref) / np.sinh(t / critical_ref)
    tau = brentq(flow_law, 1e-6 * critical_ref, top, rtol=1e-12)
    return 2 * tau * strain_rate * 2 * np.pi * r


power = quad(dissipation, A, B, epsrel=1e-9)[0]
p_thin = interface_pressure(g_test, vis, T_REF, A, B, V_C)
assert abs(p_thin * 2 * np.pi * flow_c / power - 1) < 1e-7

# Diffusion through the cylindrical oxide: integrate the concentration outward.
diffusivity = par / 2
conc = solve_ivp(lambda r, y: [y[1], -y[1] / r], (A, B),
                 [1.0, lin / diffusivity], rtol=1e-10, atol=1e-13)
rate_direct = lin / conc.y[0, -1]
assert abs(rate_direct / solve_growth(T_REF, 0.0, lin, par)[2] - 1) < 1e-7

# Reaction-limited Newtonian feedback against the Lambert function.
u, g, g0, p = solve_growth(T_REF, vis, lin, 1e20, v_c=0)
beta = (2 * (1 - SI_SHARE) * vis * g0 / 3600 / A * (1 - A**2 / B**2)
        * V_K * 1e-27 / (KB * T_REF))
assert abs(g / g0 - lambertw(beta).real / beta) < 1e-9

# Same visc/(kT) and rate constants at another temperature: same exponent.
u1 = solve_growth(T_REF, vis, lin, par)[0]
u2 = solve_growth(1600.0, vis * 1600.0 / T_REF, lin, par)[0]
assert abs(u1 / u2 - 1) < 1e-9

# The predicted threshold viscosity energy makes du/dT vanish.
u, g, g0, p = solve_growth(T_REF, vis, lin, par)
phi = 2 * A * np.log(B / A) / par * g
threshold = (1 - phi) * E_LIN + phi * E_PAR - KB * T_REF / QE


def exponent_slope(e_visc):
    hot = solve_growth(T_REF + 1, *material(T_REF + 1, e_visc))[0]
    cold = solve_growth(T_REF - 1, *material(T_REF - 1, e_visc))[0]
    return (hot - cold) / 2


assert abs(exponent_slope(threshold)) < 1e-3 * abs(exponent_slope(E_VISC))
assert exponent_slope(threshold - 0.1) > 0 > exponent_slope(threshold + 0.1)

# Worked example at fixed geometry.
props = [material(T) for T in TEMPS]
newton = [solve_growth(T, *q, v_c=0) for T, q in zip(TEMPS, props)]
thin = [solve_growth(T, *q) for T, q in zip(TEMPS, props)]
shares = [2 * A * np.log(B / A) / q[2] * s[2] for q, s in zip(props, thin)]
products = [q[0] * s[2] * 1e-9 / 3600 for q, s in zip(props, thin)]
for results in (newton, thin):
    assert np.all(np.diff([s[0] for s in results]) < 0)
    assert np.all(np.diff([s[1] / s[2] for s in results]) > 0)
    for s, f in zip(results, shares):
        assert abs(s[2] / s[1] - ((1 - f) * np.exp(s[0]) + f)) < 1e-9
assert np.all(np.diff(products) < 0) and np.all(np.diff(shares) > 0)

# Change only the viscosity or only the growth constants between end temperatures.
cold, hot = props[0], props[-1]
frozen_visc = [solve_growth(TEMPS[-1], cold[0], hot[1], hot[2], v_c=v)
               for v in (0, V_C)]
frozen_growth = [solve_growth(TEMPS[-1], hot[0], cold[1], cold[2], v_c=v)
                 for v in (0, V_C)]
for i, results in enumerate((newton, thin)):
    assert frozen_visc[i][0] > results[0][0] > frozen_growth[i][0]

# Growth from a bare post for the time in which a flat wafer gains the set film.
times, stressed, relaxed = [], [], []
for T, q in zip(TEMPS, props):
    duration = FLAT_FILM**2 / q[2] + FLAT_FILM / q[1]
    y = grow_post(T, *q, duration)
    z = grow_post(T, 0.0, q[1], q[2], duration)
    used = (START_RADIUS**2 - y[0]**2) / (y[1]**2 - y[0]**2)
    assert abs(used - SI_SHARE) < 1e-5
    times.append(duration * 60)
    stressed.append(y[1] - y[0])
    relaxed.append(z[1] - z[0])
thickness_ratio = np.array(stressed) / np.array(relaxed)
assert np.all(np.diff(thickness_ratio) > 0)


def show(label, values, unit=""):
    print(label + ":", ", ".join(f"{v:.4g}" for v in values), unit)


print("Rough wet-oxide inputs; lists follow the temperature order")
show("Temperatures", TEMPS, "K")
show("Radii a, b", [A, B], "nm")
show("Silicon volume share", [SI_SHARE])
show("Activation volumes V_k, V_c, V_D", [V_K, V_C, V_D], "nm^3")
show("Energies: viscosity, linear, parabolic", [E_VISC, E_LIN, E_PAR], "eV")
show("Viscosity", [q[0] for q in props], "Pa s")
show("Linear constant", [q[1] for q in props], "nm/h")
show("Parabolic constant", [q[2] for q in props], "nm^2/h")
show("Stress-free rate G0", [s[2] for s in thin], "nm/h")
show("Stress-free diffusion share f", shares)
show("Product viscosity*G0", products, "N/m")
show("Viscosity, cold/hot", [cold[0] / hot[0]])
show("G0, hot/cold", [thin[-1][2] / thin[0][2]])
show("Product, cold/hot", [products[0] / products[-1]])
show("Threshold viscosity energy at 1300 K", [threshold], "eV")
show("Stressed diffusion share at 1300 K", [phi])
for name, results, v in (("Newtonian", newton, 0), ("Thinning", thin, V_C)):
    tau = [shear_stress(s[1], q[0], T, A, A, v)
           for s, q, T in zip(results, props, TEMPS)]
    show(name + " interface shear", [t / 1e6 for t in tau], "MPa")
    show(name + " pressure P", [s[3] / 1e6 for s in results], "MPa")
    show(name + " exponent u", [s[0] for s in results])
    show(name + " rate G", [s[1] for s in results], "nm/h")
    show(name + " ratio R", [s[1] / s[2] for s in results])
show("Critical shear", [2 * KB * T / (V_C * 1e-27) / 1e6 for T in TEMPS], "MPa")
print("At 1400 K, one factor kept at its 1250 K value (Newtonian, thinning)")
show("Cold viscosity: u", [s[0] for s in frozen_visc])
show("Cold viscosity: R", [s[1] / s[2] for s in frozen_visc])
show("Cold growth constants: u", [s[0] for s in frozen_growth])
show("Cold growth constants: R", [s[1] / s[2] for s in frozen_growth])
print("Growth from a bare post, thinning oxide")
show("Initial radius, flat film", [START_RADIUS, FLAT_FILM], "nm")
show("Oxidation time", times, "min")
show("Post film with stress", stressed, "nm")
show("Post film without stress", relaxed, "nm")
show("Thickness ratio", thickness_ratio)

# Sizes of neglected effects at the lowest and highest temperature.
memory, fill_time, hoop, diffusion_gain, face_r = [], [], [], [], []
for i in (0, -1):
    T, q, s = TEMPS[i], props[i], thin[i]
    tau_in = shear_stress(s[1], q[0], T, A, A, V_C)
    strain_rate = (1 - SI_SHARE) * s[1] / A / 3600
    memory.append(tau_in / (2 * strain_rate) / SHEAR_MODULUS)
    fill_time.append((B - A) / s[1] * 3600)
    tau_out = shear_stress(s[1], q[0], T, A, B, V_C)
    hoop.append(2 * tau_out / 1e6)
    boost = np.exp(tau_out * V_D * 1e-27 / (KB * T))
    faster = solve_growth(T, q[0], q[1], q[2] * boost)
    diffusion_gain.append(100 * (faster[1] / s[1] - 1))
    face = solve_growth(T, q[0], FACE_RATIO * q[1], q[2])
    face_r.append(face[1] / face[2])
print("Neglected effects, thinning oxide, at 1250 and 1400 K")
show("Shear modulus", [SHEAR_MODULUS / 1e9], "GPa")
show("Viscosity under load / shear modulus", memory, "s")
show("Film growth time (b-a)/G", fill_time, "s")
show("Surface tension", [SURFACE_TENSION], "N/m")
show("Capillary pressure", [SURFACE_TENSION / (B * 1e-9) / 1e6], "MPa")
show("Outer hoop tension", hoop, "MPa")
show("Rate gain if fixed outer mean tension speeds diffusion", diffusion_gain, "%")
show("R on a face reacting 1.7 times faster", face_r)
for factor in (0.1, 10.0):
    r_values = []
    for i in (0, -1):
        q = props[i]
        s = solve_growth(TEMPS[i], factor * q[0], q[1], q[2])
        r_values.append(s[1] / s[2])
    assert r_values[1] > r_values[0]
    show(f"R with viscosity times {factor:g}", r_values)
print("all tests passed")
```

Running it gives:

```
Rough wet-oxide inputs; lists follow the temperature order
Temperatures: 1250, 1300, 1350, 1400 K
Radii a, b: 200, 300 nm
Silicon volume share: 0.44 
Activation volumes V_k, V_c, V_D: 0.0125, 0.2, 0.075 nm^3
Energies: viscosity, linear, parabolic: 5, 2, 0.8 eV
Viscosity: 2.981e+13, 5e+12, 9.573e+11, 2.063e+11 Pa s
Linear constant: 489.6, 1000, 1937, 3579 nm/h
Parabolic constant: 2.255e+05, 3e+05, 3.908e+05, 4.996e+05 nm^2/h
Stress-free rate G0: 362.1, 649.1, 1074, 1656 nm/h
Stress-free diffusion share f: 0.2605, 0.3509, 0.4456, 0.5375 
Product viscosity*G0: 2998, 901.5, 285.6, 94.86 N/m
Viscosity, cold/hot: 144.5 
G0, hot/cold: 4.573 
Product, cold/hot: 31.6 
Threshold viscosity energy at 1300 K: 1.555 eV
Stressed diffusion share at 1300 K: 0.2772 
Newtonian interface shear: 4094, 2473, 1214, 488 MPa
Newtonian pressure P: 2274, 1374, 674.5, 271.1 MPa
Newtonian exponent u: 1.647, 0.957, 0.4524, 0.1753 
Newtonian rate G: 88.29, 318, 815.3, 1521 nm/h
Newtonian ratio R: 0.2438, 0.4899, 0.7592, 0.9186 
Thinning interface shear: 848.1, 681, 505.2, 323.9 MPa
Thinning pressure P: 631, 493.4, 349.4, 206.3 MPa
Thinning exponent u: 0.457, 0.3436, 0.2343, 0.1334 
Thinning rate G: 253.5, 512.7, 936.8, 1553 nm/h
Thinning ratio R: 0.7, 0.7898, 0.8723, 0.9381 
Critical shear: 172.6, 179.5, 186.4, 193.3 MPa
At 1400 K, one factor kept at its 1250 K value (Newtonian, thinning)
Cold viscosity: u: 2.948, 0.6029 
Cold viscosity: R: 0.1069, 0.7232 
Cold growth constants: u: 0.0405, 0.03938 
Cold growth constants: R: 0.9703, 0.9712 
Growth from a bare post, thinning oxide
Initial radius, flat film: 250, 100 nm
Oxidation time: 14.92, 8, 4.633, 2.877 min
Post film with stress: 80.39, 84.71, 88.88, 92.5 nm
Post film without stress: 93.06, 93.89, 94.76, 95.61 nm
Thickness ratio: 0.8638, 0.9022, 0.9379, 0.9675 
Neglected effects, thinning oxide, at 1250 and 1400 K
Shear modulus: 30 GPa
Viscosity under load / shear modulus: 71.7, 4.469 s
Film growth time (b-a)/G: 1420, 231.8 s
Surface tension: 0.3 N/m
Capillary pressure: 1 MPa
Outer hoop tension: 1416, 379.2 MPa
Rate gain if fixed outer mean tension speeds diffusion: 18.97, 33.27 %
R on a face reacting 1.7 times faster: 0.7136, 0.9473 
R with viscosity times 0.1: 0.8316, 0.9913 
R with viscosity times 10: 0.5852, 0.8389 
all tests passed
```
